# Separating GeHn+ Fragments in Germane Mass Spectra by Nonnegative Least Squares: test program

```python
# Result under test: the abundances of GeHn+ (n = 0..4) follow from a unit-resolution
# spectrum y = A x + noise by nonnegative least squares (NNLS), with error at most
# |noise| / s_min, and with predictable bias and scatter when the parent ion is absent.
# A[m, n]: probability that a GeHn+ ion falls in channel m (m/z = 70 + m)
# x[n]: number of GeHn+ ions; f = x / sum(x); b: known mean background per channel
# s_min: smallest singular value of A; C: covariance of the unconstrained weighted fit
import itertools
import numpy as np
from pyscf.data import elements

rng = np.random.default_rng(2718)
NAMES = ["Ge+", "GeH+", "GeH2+", "GeH3+", "GeH4+"]
MZ = np.arange(70, 81)
# natural isotope fractions for mass numbers 70..76 (input data)
iso = np.array([0.2052, 0.0, 0.2745, 0.0776, 0.3652, 0.0, 0.0775])
iso_mass = np.array([69.924, 0.0, 71.922, 72.923, 73.921, 0.0, 75.921])


def pattern_matrix(isotopes, columns=5):
    matrix = np.zeros((columns + 6, columns))
    for n in range(columns):
        matrix[n:n + 7, n] = isotopes
    return matrix


def nnls_active_set(matrix, data):
    """Active-set NNLS through the small normal equations."""
    gram, rhs = matrix.T @ matrix, matrix.T @ data
    x = np.zeros(len(rhs))
    free = np.zeros(len(rhs), dtype=bool)
    tol = 1e-11 * np.abs(rhs).max()
    for _ in range(100):
        w = np.where(free, -np.inf, rhs - gram @ x)
        k = int(np.argmax(w))
        if w[k] <= tol:
            return x
        free[k] = True
        while True:
            idx = np.flatnonzero(free)
            trial = np.zeros(len(rhs))
            trial[idx] = np.linalg.solve(gram[np.ix_(idx, idx)], rhs[idx])
            if trial[idx].min() > 0:
                x = trial
                break
            bad = idx[trial[idx] <= 0]
            ratio = x[bad] / (x[bad] - trial[bad])
            j = int(np.argmin(ratio))
            x = x + ratio[j] * (trial - x)
            free[bad[j]] = False
            x[bad[j]] = 0.0
    raise RuntimeError("active-set iteration did not finish")


def nnls_exhaustive(matrix, data):
    """Reference: best feasible least-squares solution over all supports."""
    n = matrix.shape[1]
    best, best_x = data @ data, np.zeros(n)
    for size in range(1, n + 1):
        for support in itertools.combinations(range(n), size):
            cols = list(support)
            sol = np.linalg.lstsq(matrix[:, cols], data, rcond=None)[0]
            if sol.min() >= 0:
                res = data - matrix[:, cols] @ sol
                if res @ res < best:
                    best, best_x = res @ res, np.zeros(n)
                    best_x[cols] = sol
    return best_x


A = pattern_matrix(iso)
f_true = np.array([0.20, 0.15, 0.35, 0.30, 0.0])
N_IONS, BACK_RATIO = 1.0e5, 1.0e-3


def weighted_fit(net, variance):
    sd = np.sqrt(variance)
    return nnls_active_set(A / sd[:, None], net / sd)


def full_fit(counts, b):
    """Pilot fit with equal weights, then two fits with updated variances."""
    net = counts - b
    x = nnls_active_set(A, net)
    for _ in range(2):
        variance = A @ x + b
        x = weighted_fit(net, variance)
    return x, variance


def theory(n_ions):
    """Covariance C, and bias and covariance of f with the bound x[4] >= 0 imposed."""
    variance = n_ions * (A @ f_true + BACK_RATIO)
    C = np.linalg.inv(A.T @ (A / variance[:, None]))
    c = C[:, 4] / C[4, 4]
    J = (np.eye(5) - np.outer(f_true, np.ones(5))) / n_ions
    bias = J @ c * np.sqrt(C[4, 4] / (2 * np.pi))
    cov = C - (0.5 + 0.5 / np.pi) * C[4, 4] * np.outer(c, c)
    return C, bias, J @ cov @ J.T


# isotope table against the tabulated atomic weight
weight = iso @ iso_mass
assert abs(iso.sum() - 1) < 1e-12
assert abs(weight - elements.MASSES[32]) < 0.02
print("isotope % 70,72,73,74,76:", np.round(100 * iso[iso > 0], 2))
print(f"Ge atomic weight from table: {weight:.3f} u")

# pattern matrix against ions drawn one by one
draws = 200000
ion_mz = rng.choice(7, draws, p=iso) + rng.choice(5, draws, p=f_true)
histogram = np.bincount(ion_mz, minlength=11)
expected = draws * (A @ f_true)
seen = expected > 0
assert histogram[~seen].sum() == 0
assert np.sum((histogram - expected)[seen] ** 2 / expected[seen]) < 35

# solver against exhaustive search, with noise strong enough to hit the bounds
bound_hits = 0
for _ in range(200):
    data = A @ (rng.random(5) * (rng.random(5) > 0.4)) + 0.1 * rng.normal(size=11)
    fast = nnls_active_set(A, data)
    assert np.allclose(fast, nnls_exhaustive(A, data), atol=1e-8)
    bound_hits += int(np.any(fast == 0))
assert bound_hits > 50
print(f"solver checks with an active bound: {bound_hits} of 200")

# conditioning: error bound, its sharpness, and the bound from the Fourier sum
U, s, Vt = np.linalg.svd(A, full_matrices=False)
worst_ratio = 0.0
for _ in range(1000):
    x0 = rng.random(5) * (rng.random(5) > 0.4)
    noise = rng.normal(size=11) * 10 ** rng.uniform(-3, 0)
    err = np.linalg.norm(nnls_active_set(A, A @ x0 + noise) - x0)
    worst_ratio = max(worst_ratio, err * s[-1] / np.linalg.norm(noise))
assert worst_ratio <= 1 + 1e-9
worst_error = nnls_active_set(A, A @ np.ones(5) + 1e-3 * U[:, -1]) - 1
assert abs(np.linalg.norm(worst_error) * s[-1] / 1e-3 - 1) < 1e-7
theta = np.linspace(0, np.pi, 100001)
symbol = np.abs(sum(iso[k] * np.exp(1j * k * theta) for k in range(7)))
s_many = np.linalg.svd(pattern_matrix(iso, 400), compute_uv=False)[-1]
assert s[-1] >= symbol.min() and s_many >= symbol.min() * (1 - 1e-6)
assert s_many < 1.1 * symbol.min()
print("singular values of A:", np.round(s, 4))
print(f"condition number: {s[0] / s[-1]:.3f}")
print(f"largest noise gain 1/s_min: {1 / s[-1]:.3f}")
print(f"largest error/bound in 1000 random trials: {worst_ratio:.3f}")
print("weakest direction for equal noise, n=0..4:", np.round(Vt[-1], 3))
print(f"Fourier lower bound on s_min: {symbol.min():.4f}")
print(f"s_min with 400 columns: {s_many:.4f}")

# one synthetic spectrum
b = BACK_RATIO * N_IONS
mean_counts = N_IONS * (A @ f_true) + b
counts = rng.poisson(mean_counts)
x_fit, var_fit = full_fit(counts, b)
chi2_one = np.sum((counts - b - A @ x_fit) ** 2 / var_fit)
print(f"signal ions {N_IONS:.0f}, background {b:.0f} counts/channel")
print("m/z, mean counts, synthetic counts:")
for mz, mean, count in zip(MZ, mean_counts, counts):
    print(f"  {mz} {mean:9.1f} {count:7d}")

# repeated noise: known variances test the theory, full_fit tests the algorithm
C, bias_f, cov_f = theory(N_IONS)
sd_f = np.sqrt(np.diag(cov_f))
known, chi2 = [], []
for _ in range(6000):
    net = rng.poisson(mean_counts) - b
    x = weighted_fit(net, mean_counts)
    known.append(x)
    chi2.append(np.sum((net - A @ x) ** 2 / mean_counts))
known = np.array(known)
f_known = known / known.sum(axis=1, keepdims=True)
parent_bias = np.sqrt(C[4, 4] / (2 * np.pi))
zero_share = np.mean(known[:, 4] == 0)
# tolerances cover at least four standard errors of the finite sample
assert abs(known[:, 4].mean() / parent_bias - 1) < 0.08
assert abs(zero_share - 0.5) < 0.035
assert np.all(np.abs(f_known.std(axis=0) / sd_f - 1) < 0.07)
assert np.all(np.abs(f_known.mean(axis=0) - f_true - bias_f) < 5 * sd_f / np.sqrt(6000)
              + 0.03 * np.abs(bias_f).max())
assert abs(np.mean(chi2) - 6.5) < 0.25

sample = np.array([full_fit(rng.poisson(mean_counts), b)[0] for _ in range(3000)])
f_sample = sample / sample.sum(axis=1, keepdims=True)
# wider: the estimated variances are themselves noisy
assert np.all(np.abs(f_sample.std(axis=0) / sd_f - 1) < 0.12)
assert abs(f_sample[:, 4].mean() / bias_f[4] - 1) < 0.15
print("ion: true %, one fit %, theory sd %, simulated sd %")
for n in range(5):
    print(f"  {NAMES[n]:6s}{100 * f_true[n]:6.1f}{100 * x_fit[n] / x_fit.sum():8.3f}"
          f"{100 * sd_f[n]:8.4f}{100 * f_sample[:, n].std():8.4f}")
print(f"chi-square of this fit: {chi2_one:.2f}")
print(f"mean chi-square, known variances: {np.mean(chi2):.3f}")
print(f"share of fits with GeH4+ = 0: {zero_share:.3f}")
print(f"false mean GeH4+: theory {100 * bias_f[4]:.4f} %, "
      f"simulated {100 * f_sample[:, 4].mean():.4f} %")

# stripping from the light end uses only the first five channels
L_inv = np.linalg.inv(A[:5])
strip_sd = np.sqrt(np.diag(L_inv @ np.diag(mean_counts[:5]) @ L_inv.T))
fit_sd = np.sqrt(np.diag(C))
assert np.all(strip_sd >= fit_sd)
print("unconstrained sd of x_n, % of all ions, n=0..4:")
print("  stripping    ", np.round(100 * strip_sd / N_IONS, 3))
print("  least squares", np.round(100 * fit_sd / N_IONS, 3))

# noise scan at fixed background ratio
print("ions, simulated and theory rms error of f (%):")
for n_ions in (1e4, 1e5, 1e6):
    mean = n_ions * (A @ f_true + BACK_RATIO)
    if n_ions == N_IONS:
        fits = f_sample
    else:
        fits = np.array([full_fit(rng.poisson(mean), BACK_RATIO * n_ions)[0]
                         for _ in range(1000)])
        fits = fits / fits.sum(axis=1, keepdims=True)
    rms = np.sqrt(np.mean(np.sum((fits - f_true) ** 2, axis=1)))
    _, bias_n, cov_n = theory(n_ions)
    rms_theory = np.sqrt(np.trace(cov_n) + bias_n @ bias_n)
    assert abs(rms / rms_theory - 1) < 0.15
    print(f"  {n_ions:8.0f} {100 * rms:8.4f} {100 * rms_theory:8.4f}")

# neglected effects, each put into a noise-free spectrum (assumed rough sizes)
signal = N_IONS * (A @ f_true)
deuterium = 1.15e-4
A_deut = np.zeros_like(A)
for n in range(5):
    column = iso.copy()
    for _ in range(n):
        column = np.convolve(column, [1 - deuterium, deuterium])
    stop = min(11, n + len(column))
    A_deut[n:stop, n] = column[:stop - n]
leak = 0.003
leaked = (1 - 2 * leak) * signal
leaked[1:] += leak * signal[:-1]
leaked[:-1] += leak * signal[1:]
dead_time, dwell = 20e-9, 1.0
iso_changed = iso + np.array([0.002, 0, 0, 0, -0.002, 0, 0])
effects = {
    "natural deuterium": N_IONS * (A_deut @ f_true),
    "0.3 % leak to each neighbour": leaked,
    "1 %/u transmission tilt": signal * (1 + 0.01 * (MZ - 75)),
    "20 ns dead time": mean_counts / (1 + mean_counts * dead_time / dwell) - b,
    "background 10 % above assumed value": signal + 0.1 * b,
    "0.2 % moved from 74Ge to 70Ge": N_IONS * (pattern_matrix(iso_changed) @ f_true),
}
assert np.allclose(weighted_fit(signal, mean_counts) / N_IONS, f_true, atol=1e-8)
print("effect: largest shift of f, false GeH4+ (%), chi2 rise")
shifts = {}
for label, net in effects.items():
    x = weighted_fit(net, mean_counts)
    f = x / x.sum()
    shifts[label] = np.abs(f - f_true).max()
    rise = np.sum((net - A @ x) ** 2 / mean_counts)
    print(f"  {label}: {100 * shifts[label]:.4f}, {100 * f[4]:.4f}, {rise:.3f}")
print("largest neglected effect:", max(shifts, key=shifts.get))
print("all good")
```

Running it gives:

```
isotope % 70,72,73,74,76: [20.52 27.45  7.76 36.52  7.75]
Ge atomic weight from table: 72.630 u
solver checks with an active bound: 163 of 200
singular values of A: [0.7945 0.6273 0.4178 0.2646 0.212 ]
condition number: 3.748
largest noise gain 1/s_min: 4.717
largest error/bound in 1000 random trials: 0.822
weakest direction for equal noise, n=0..4: [-0.45  -0.015  0.771 -0.015 -0.45 ]
Fourier lower bound on s_min: 0.0439
s_min with 400 columns: 0.0445
signal ions 100000, background 100 counts/channel
m/z, mean counts, synthetic counts:
  70    4204.0    4161
  71    3178.0    3150
  72   12772.0   13017
  73   11925.5   12041
  74   18175.5   18542
  75   16529.0   16591
  76   16760.0   16616
  77   12218.5   12253
  78    2812.5    2823
  79    2425.0    2481
  80     100.0      95
ion: true %, one fit %, theory sd %, simulated sd %
  Ge+     20.0  20.240  0.2394  0.2415
  GeH+    15.0  14.894  0.2163  0.2160
  GeH2+   35.0  34.873  0.2783  0.2727
  GeH3+   30.0  29.993  0.2346  0.2316
  GeH4+    0.0   0.000  0.0611  0.0605
chi-square of this fit: 11.20
mean chi-square, known variances: 6.495
share of fits with GeH4+ = 0: 0.500
false mean GeH4+: theory 0.0418 %, simulated 0.0400 %
unconstrained sd of x_n, % of all ions, n=0..4:
  stripping     [0.316 0.275 0.694 0.658 0.993]
  least squares [0.25  0.222 0.32  0.253 0.105]
ions, simulated and theory rms error of f (%):
     10000   1.5599   1.5674
    100000   0.4915   0.4957
   1000000   0.1565   0.1567
effect: largest shift of f, false GeH4+ (%), chi2 rise
  natural deuterium: 0.0103, 0.0103, 0.000
  0.3 % leak to each neighbour: 0.1446, 0.0906, 0.024
  1 %/u transmission tilt: 1.0413, 0.0683, 5.577
  20 ns dead time: 0.0043, 0.0010, 0.001
  background 10 % above assumed value: 0.1430, 0.0952, 0.244
  0.2 % moved from 74Ge to 70Ge: 0.2017, 0.0099, 0.810
largest neglected effect: 1 %/u transmission tilt
all good
```
